# Exchange from pseudo-charge Poisson solutions and from a mixed product basis, part 2

Fock exchange in an augmented-plane-wave crystal needs, for each momentum transfer \(\mathbf q\),

\[ S_{nn'}=-\sum_m^{\rm occ}\int_\Omega\rho^*_{mn}\,V[\rho_{mn'}]\,d^3r,\qquad \rho_{mn}=\psi^*_{m,\mathbf k-\mathbf q}\psi_{n\mathbf k}. \]

States are normalised in the cell \(\Omega\); the potential energy obeys \(\nabla^2V=-e^2\rho/\varepsilon_0\) (SI). There are \(N_k\) k-points, \(N_{\rm at}\) atoms and \(N_{\rm occ}\) occupied states \(m\). With \(\mathbf K=\mathbf q+\mathbf G\), a pair density has \(N_G\) interstitial coefficients \(\rho(\mathbf G)\), \(K\le2K_{\max}\) (orbital cutoff \(K_{\max}\)), and components \(\rho_{lm}(r)\), \(l\le L\), in spheres of radius \(R\) at \(\boldsymbol\tau\).

**MPB (Massidda-Posternak-Baldereschi).** A smooth pseudo-density \(\tilde\rho\) keeps the sphere moments \(q_{lm}=\int_0^Rr^{l+2}\rho_{lm}\,dr\). The continued plane waves supply

\[ q^{\rm PW}_{lm}=4\pi i^l\sum_{\mathbf G}\rho(\mathbf G)e^{i\mathbf K\cdot\boldsymbol\tau}Y^*_{lm}(\hat{\mathbf K})\,\frac{R^{l+2}j_{l+1}(KR)}{K}. \]

A correction of shape \(t^l(1-t^2)^N\), \(t=r/R\), supplies \(\Delta q_{lm}=q_{lm}-q^{\rm PW}_{lm}\); its transform contains

\[ F_{lN}(x)=\frac{(2l+2N+3)!!}{(2l+1)!!}\frac{j_{l+N+1}(x)}{x^{N+1}} ,\]

with \(x=KR\) and envelope \((2l+2N+3)!!/[(2l+1)!!\,x^{N+2}]\). The series stops at \(K\le G'\) (\(N_{G'}\approx\Omega G'^3/6\pi^2\) terms); FFTs use \(N_F\) points. The rule \(N=\max(\lfloor G'R/2\rfloor-l,\,0)\) gives the cutoff amplitude \(\sqrt2e^{-G'R/2}\) for \(l=0\). Inside, a Green integral and a harmonic term give

\[ V_{lm}(r)=\frac{e^2}{\varepsilon_0(2l+1)}\int_0^Rs^2\rho_{lm}(s)\left[\frac{r_<^l}{r_>^{l+1}}-\frac{(rs)^l}{R^{2l+1}}\right]ds+\Big(\frac rR\Big)^lV_{lm}(R). \]

**\(\mathbf q=0\).** The \(\mathbf K=0\) term is omitted; neutralising means \(\rho'=\rho-Q/\Omega\) in both factors, \(Q=\int_\Omega\rho\). The mean potential is then

\[ \bar V=-\frac{e^2}{6\varepsilon_0\Omega}\int_{r<R}r^2(\rho'-\tilde\rho')\,d^3r . \]

An unsubtracted source adds \(V_u=e^2Q(R^2-r^2)/(6\varepsilon_0\Omega)\) in the sphere.

**Product basis.** Pair densities are projected on functions \(M_I\), with \(v_{IJ}=\int_\Omega M_I^*V[M_J]\) tabulated per \(\mathbf q\). Each \(l\le L_P\) has \(n_l\) radial functions, kept above an overlap-eigenvalue threshold; \(N_{G_P}\) interstitial plane waves, \(K\le G_P\), have overlap \(O_{PP}\). After rotation, \(N_{\rm free}\) moment-free sphere functions have no outside potential, and \(N_m=N_{\rm at}(L_P+1)^2+N_{G_P}\) functions act at a distance. The nonzero elements number

\[ {\rm nnz}=N_m^2+3N_{\rm free}, \]

against \(N_P^2=(N_m+N_{\rm free})^2\) for the dense matrix.

## Operation counts

The unit is one multiply-add, real-complex and complex alike, and an FFT counts \(\frac12N_F\log_2N_F\). Forming \(\rho_{lm}(r)\) and \(\rho(\mathbf G)\) is taken as common to both routes and left out; for equal sphere cutoffs \(L=L_P\), including it would add the same term to both counts and move their ratio towards one. Let \(A=(L+1)^2\), with \(N_r\) radial points. For each atom and \(lm\), the moment costs \(N_r\), the plane-wave moment \(N_G\), the pseudo-density and the boundary value \(N_{G'}\) each, the Green integral \(N_r^2\) and the harmonic term \(N_r\). The \(N_r^2\) belongs to a Green matrix on a Gauss-Legendre mesh; cumulative sums on a finer mesh would replace it by a term linear in that mesh. Each potential is contracted with \(N_b\) densities. Per pair,

\[ C_{\rm solve}=N_{\rm at}A(2N_r+N_r^2+N_G+2N_{G'})+N_{G'}+N_F(\log_2N_F+1), \]
\[ C_{\rm MPB}=C_{\rm solve}+N_b(N_{\rm at}AN_r+N_G),\qquad C_{\rm PB}=N_{\rm sph}N_r+N_{G_P}N_G+({\rm nnz}\text{ or }N_P^2)+N_bN_P, \]

with \(N_{\rm sph}\) sphere functions. The setup per \(\mathbf q\) is \(C_{\rm set}=N_m(C_{\rm solve}+N_{\rm sph}N_r)\), without the on-site blocks and the inversion of \(O_{PP}\). There are \(N_kN_{\rm occ}N_b\) pairs per \(\mathbf q\), and the product basis wins when this number exceeds \(C_{\rm set}/(C_{\rm MPB}-C_{\rm PB})\).

At fixed cutoffs \(N_G,N_{G'},N_{G_P},N_F,N_{\rm occ},N_b\propto N_{\rm at}\). Both per-pair counts then grow as \(N_{\rm at}^2\) and both totals as \(N_k^2N_{\rm at}^4\). The routes differ in prefactor. The setup totals \(N_kN_{\rm at}^3\), so the break-even \(N_k\) falls as \(1/N_{\rm at}\) for large cells.

## Worked example

The model is simple cubic, \(a=0.40\) nm, with one sphere, \(R=0.16\) nm, at \(\boldsymbol\tau=a(0.3,0.2,0.1)\), so \(\Omega/R^3=2.5^3=15.625\). A periodic well \(-V_0e^{-\beta r^2}\) has \(V_0=20\) aJ and \(\beta R^2=9\). The states are eigenvectors in a basis of plane waves with \(K_{\max}R=4.5\) and \(s\) and \(p\) Gaussians with \(\alpha R^2=18\), whose tails beyond \(R\) are dropped in the sphere representation. In units of \(2\pi/a\), \(\mathbf k=(3,2,1)/8\) and \(\mathbf q=(2,1,3)/8\); \(N_{\rm occ}=2\), \(N_b=4\), \(N_r=40\). The energy scale is \(E_0=e^2/4\pi\varepsilon_0R=1.44192\) aJ. The reference is the direct sum \(\Omega\sum_{\mathbf K}\rho_1^*\rho_2e^2/\varepsilon_0K^2\) on a \(40^3\) grid without spheres. It is the bare exchange of these model states at one \(\mathbf q\), without self-consistency or screening; six decimals serve to compare algorithms. Errors are \(\max|S-S^{\rm ref}|/\max|S^{\rm ref}|\) over the \(4\times4\) matrix. The errors and the main counts are in the numerical output below; the remaining counts are evaluated from the formulas.

At \(G'R=30\), \(L=10\) the diagonal is \(-3.634157,\,-0.811227,\,-0.312437,\,-0.297478\) aJ (\(-22.68,\,-5.06,\,-1.95,\,-1.86\) eV) and \(|S_{12}|=0.165350\) aJ, equal to the reference in all printed digits. The lowest state, at \(-3.74\) aJ in this basis, has the largest exchange. The small basis is not converged for the well: plane waves up to \(KR=18\) lower this state to \(-4.72\) aJ and move the diagonal to about \(-3.90,\,-0.78,\,-0.33,\,-0.41\) aJ. The digits above belong to the model states, not to the well. The tests assert an error below \(10^{-5}\) here, and check \(F_{lN}\) and \(q^{\rm PW}\) against quadrature and the Green matrix against the closed solution for \(\rho_{lm}=j_l\).

| \(G'R\) | \(L=4\) | \(L=6\) | \(L=8\) | \(L=10\) |
|---|---|---|---|---|
| 10 | 4.1e-5 | 3.9e-5 | 3.9e-5 | 3.9e-5 |
| 15 | 3.3e-6 | 3.4e-6 | 3.5e-6 | 3.5e-6 |
| 20 | 3.6e-6 | 2.2e-7 | 1.1e-7 | 1.1e-7 |
| 30 | 3.6e-6 | 1.1e-7 | 5.1e-9 | 1.5e-9 |

Down the last column the error falls by \(3.9\times10^{-5}/1.5\times10^{-9}=2.6\times10^4\), against \(e^{10}=2.2\times10^4\) from the amplitude estimate. The partial factors, about 350 from 10 to 20 and 70 from 20 to 30, scatter around \(e^5=148\). The last entry may contain \(L\) truncation and the dropped tails; these were not separated. With fixed \(N=0\) and \(N=40\) at \(G'R=30\) the errors are \(7.2\times10^{-6}\) and \(4.8\times10^{-6}\), some 4800 and 3200 times larger (tested: more than ten times).

The largest \(|\Delta q_{lm}|/R^l\) are 0.185, \(4.7\times10^{-3}\), \(1.1\times10^{-4}\), \(9.2\times10^{-7}\), \(6.4\times10^{-10}\) for \(l=0,1,2,4,8\). In this model \(\Delta q\) stems from terms containing a Gaussian, concentrated near the centre. The \(L\) dependence of the last row comes mainly from the omitted sphere integral: its terms with \(L<l\le10\) amount to \(3.6\times10^{-6}\), \(1.1\times10^{-7}\) and \(4.5\times10^{-9}\) of \(\max|S|\) for \(L=4,6,8\). In an LAPW basis the sphere function differs from the continued plane wave throughout the sphere, so the cutoffs found here need not carry over.

At \(\mathbf q=0\) the neutralised result has an error of \(8.0\times10^{-10}\), the unsubtracted one \(6.2\times10^{-2}\), or \(0.062\times2.645=0.16\) aJ. The mean potential of pair 11 is 0.003604 aJ from the solution and from the formula (tested), too small to account for it. The spurious \(V_u\) has the maximum \((2\pi/3)E_0R^3/\Omega=2.0944\times1.44192/15.625=0.193\) aJ, which bounds its average over \(|\psi_1|^2\) and is consistent with the observed error. A separate FFT test finds the outside potential of a moment-free \(l=2\) density at \(9.5\times10^{-7}\) of that of a density with a moment.

Radial candidates for the product basis are products of two orbital radial functions, each a \(j_l(\kappa r)\) at one of three wavenumbers or the radial part of a Gaussian. A tight basis with \(L_P=L=10\), \(G_P=2K_{\max}\) and \(N_P=1241\) reproduces MPB to \(8.5\times10^{-15}\), rounding level, far below the tested \(10^{-5}\). Both use the same operator and differ by the radial projection, whose error is a product of two residuals and therefore much smaller than either. The non-Hermiticity of this \(v\), \(4.2\times10^{-6}\) of its largest element, exceeds the error \(1.5\times10^{-9}\) of \(S\). It stems from the cutoff \(G'\) at high \(l\): at \(x=30\) the envelope of \(|F_{lN}|\) is 0.021 for \(l=10\), \(N=5\), against \(4.9\times10^{-7}\) for \(l=0\), \(N=15\). A single column carries its full moments, including those at high \(l\), whereas in a pair density the columns combine by linearity to \(\Delta q_{lm}\) that fall rapidly with \(l\).

The working basis has \(L_P=6\), threshold \(10^{-4}\), \(G_PR=6.75\) and \(n_l=9,8,8,7,7,6,6\). Then \(N_{\rm sph}=9+24+40+49+63+66+78=329\), \(N_m=49+82=131\), \(N_{\rm free}=329-49=280\), \(N_P=411\). The formula gives \(17161+840=18001\) nonzero elements, the number found in the computed matrix, against 168921. The error is \(1.7\times10^{-6}\); its possible sources, \(L_P\), threshold, \(G_P\) and the truncation errors in the columns of \(v\), were not separated.

The cheapest table entry at least that accurate is \(G'R=20\), \(L=6\), with \(N_G=192\), \(N_{G'}=2121\), \(N_F=24^3=13824\):

\[ C_{\rm MPB}=49(80+1600+192+4242)+2121+13824\times14.755+4(1960+192)=5.143\times10^5, \]
\[ C_{\rm PB}=329\times40+82\times192+18001+4\times411=4.855\times10^4, \]

and \(1.995\times10^5\) with the dense matrix. Both formulas agree with counters in the running code, which checks the bookkeeping. The ratio is 10.6, but this MPB setting has an error of \(2.2\times10^{-7}\), eight times smaller than the product basis. The entry \(G'R=15\), \(L=6\), twice as inaccurate as the product basis, costs \(49(1872+1776)+888+8000\times13.97+8608=3.0\times10^5\), a ratio of 6.2. The entry \(G'R=15\), \(L=4\) is as accurate (\(3.3\times10^{-6}\)) and cheaper, \(25(1872+1776)+888+8000\times13.97+4(1000+192)=2.1\times10^5\), a ratio of 4.3. For these three settings, whose errors lie on both sides of that of the product basis, the ratio is between 4.3 and 10.6. These ratios leave out the formation of the pair density, which is not small. One multiply-add per nonzero Gaunt coefficient and radial point, plus a \(12^3\) FFT, costs about \(6\times10^4\), \(1.8\times10^5\), \(3.7\times10^5\) for orbital \(l_{\max}=4,6,8\) at \(L=6\). Included in both routes, it lowers the ratio 10.6 to 5.2, 3.1, 2.1 and, with MPB forming only \(l\le4\), the ratio 4.3 to 2.3, 1.4, 0.9.

With columns solved at \(G'R=30\), \(L=10\), \(C_{\rm set}=131(2.483\times10^6+13160)=3.270\times10^8\). The break-even is \(3.270\times10^8/4.657\times10^5=702\) pairs, or \(702/8\approx88\) k-points. This setup is an upper count: skipping the empty sphere or plane-wave part of each column and keeping boundary values only for \(l\le L_P\) gives about \(1.9\times10^8\), or 400 pairs and 50 k-points. In the tight basis that setup gave an error of \(1.5\times10^{-9}\); its share of the working-basis error was not measured. The break-even depends strongly on this choice: by the same formula, columns solved at \(G'R=20\), \(L=6\) cost \(6.8\times10^7\), which lowers it to about 146 pairs or 18 k-points. The accuracy with that setup is not part of the tests below. On the \(8^3\) mesh that contains \(\mathbf k\) and \(\mathbf q\), without symmetry, there are 4096 pairs per \(\mathbf q\): MPB costs \(2.11\times10^9\), the sparse product basis \(3.27\times10^8+1.99\times10^8=5.26\times10^8\), a gain of 4.0. These numbers refer to the MPB setting \(G'R=20\), \(L=6\). Against the cheaper setting \(G'R=15\), \(L=4\) the gain is only 1.6 and the break-even rises to about 2040 pairs or 255 k-points. If the product basis is held fixed over self-consistency cycles, the setup is paid once, at the price of storing nnz numbers per \(\mathbf q\).

For \(N_{\rm at}=8\) and 64 the formulas were evaluated with scaled sizes and not run, again with the MPB setting \(G'R=20\), \(L=6\). The ratio drops to 7.36 and 6.66, because the FFT and Green terms that burden MPB grow more slowly than \(N_{\rm at}^2\). The quadratic coefficients give the limit \([49(192+4242)+8608]/[15744+17161+1644]=225874/34549=6.5\). For \(G'R=15\), \(L=4\) the same limit is \([25(192+1776)+4768]/34549=1.6\). The dense matrix loses most of its advantage, \(7.64\times10^8\) against \(9.49\times10^8\) at 64 atoms. The break-even \(N_k\) goes from 88 to 16 to 2.3, with factors 5.3 and 7.2 that approach the asymptotic 8. With columns solved at \(G'R=30\), \(L=10\), a single exchange evaluation with fewer k-points than these is cheaper by the MPB route in this model and count; a cheaper setup lowers these limits, and a cheaper MPB setting raises them.

## Numbers as computed

```
a=0.40 nm R=0.16 nm V0=20 aJ alphaR2=18 betaR2=9
KmaxR=4.5 Nocc=2 Nb=4 Nr=40 tau/a=[0.3 0.2 0.1] ref grid=40^3
k=[0.375 0.25  0.125] q=[0.25  0.125 0.375] (2pi/a), |q|R=1.1755, Omega/R^3=15.625
E0=1.44192 aJ, hbar^2/2mR^2=0.23845 aJ, plane waves k,k-q: 21,25
bands k (aJ): -3.7369 0.3726 0.7128 1.0746 | k-q: -3.8795 0.2431
N_G=192; N_G'(30)=7127, estimate 7124
G'R=10 N_G'=265 FFT=15^3 rel.err L=4,6,8,10: 4.1e-05 3.9e-05 3.9e-05 3.9e-05
G'R=15 N_G'=888 FFT=20^3 rel.err L=4,6,8,10: 3.3e-06 3.4e-06 3.5e-06 3.5e-06
G'R=20 N_G'=2121 FFT=24^3 rel.err L=4,6,8,10: 3.6e-06 2.2e-07 1.1e-07 1.1e-07
G'R=30 N_G'=7127 FFT=32^3 rel.err L=4,6,8,10: 3.6e-06 1.1e-07 5.1e-09 1.5e-09
max|dq_lm|/R^l, l=0,1,2,4,8: 1.85e-01 4.69e-03 1.14e-04 9.22e-07 6.36e-10
fixed N=0, G'R=30, L=10: rel.err 7.2e-06
fixed N=40, G'R=30, L=10: rel.err 4.8e-06
S_nn FFT ref (aJ): -3.634157 -0.811227 -0.312437 -0.297478
S_nn MPB     (aJ): -3.634157 -0.811227 -0.312437 -0.297478
S_nn MPB     (eV): -22.68263 -5.06328 -1.95008 -1.85671
|S_12| ref 0.165350 aJ, MPB 0.165350 aJ
q=0 S_nn ref (aJ): -2.645298 -0.068762 -0.202832 -0.216921
q=0 rel.err neutralised 8.0e-10, not neutralised 6.2e-02
q=0 mean V pair 11: 0.003604 aJ, formula 0.003604 aJ
outside potential, moment-free / with moment: 9.5e-07
tight basis: N_P=1241, non-hermiticity 4.2e-06, err vs MPB 8.5e-15, vs ref 1.5e-09
working basis: L_P=6 tol=1e-04 G_P R=6.75 radial n_l=[9, 8, 8, 7, 7, 6, 6]
N_sph=329 N_GP=82 N_P=411 N_m=131 N_free=280
nonzeros found 18001, formula 18001, dense 168921
S_nn working (aJ): -3.634151 -0.811226 -0.312435 -0.297473 rel.err 1.7e-06
cheapest MPB at that accuracy: G'R=20, L=6, rel.err 2.2e-07
MPB(30,10) per pair: solve 2.483e+06, total 2.503e+06
N_at=1: per pair MPB 5.143e+05 dense 1.995e+05 sparse 4.855e+04 MPB/sparse 10.59
N_at=1: setup per q 3.270e+08, break-even pairs 702, N_k 87.75
N_at=8: per pair MPB 1.710e+07 dense 1.203e+07 sparse 2.323e+06 MPB/sparse 7.36
N_at=8: setup per q 1.243e+11, break-even pairs 8417, N_k 16.44
N_at=64: per pair MPB 9.489e+08 dense 7.640e+08 sparse 1.424e+08 MPB/sparse 6.66
N_at=64: setup per q 6.053e+13, break-even pairs 75053, N_k 2.29
```
